**Elastic image errors in binding energies from equal cells**

For two identical dilatation centres with additive dipoles in an isotropic medium, the binding energy $E_b=E(A)+E(B)-E(AB)-E(\text{bulk})$ has an elastic image error of $-2Q$, where $Q$ is the single-defect error. In a fixed cell $Q=P^2/(2C_{11}V)$, and in a stress-free cell $Q=(P^2/2V)(1/C_{11}-1/B)$; $P$ is the elastic dipole, $V$ the cell volume, $C_{11}$ the longitudinal elastic constant and $B$ the bulk modulus. The program relaxes an isotropic spring crystal and asserts that single and binding errors agree with these formulas within 5% at $24^3$ atoms and within 3% after extrapolation, including the reversed sign for opposite dipoles in a fixed cell. A separate continuum Fourier sum asserts that the isotropic image term is the same at zero and nearest-neighbour separation, that a distant pair in the same cell carries the same term, and that the cross term with a traceless dipole vanishes at zero separation. For rough aluminium-like inputs and 108 atoms, the output gives binding errors of −0.198 eV in the fixed cell and +0.096 eV in the stress-free cell. It also sizes anisotropy, tetragonality, a non-additive pair dipole, strain polarizability and lattice discreteness; these last estimates are printed, not asserted.

## Program and output

```python
"""
Result under test: elastic image errors do not cancel in a binding energy
    Eb = E(A) + E(B) - E(AB) - E(bulk)      (positive = bound)
taken from equal cells of volume V.  For two identical dilatation centres with
elastic dipole P (P_ij = P delta_ij) in an isotropic medium
    single-defect error   Q = P^2/(2 C11 V)                 fixed cell
                          Q = P^2/(2 V) (1/C11 - 1/B)       stress-free cell
    binding error         -2 Q   (opposite dipoles: +2 Q)
Error = cell value minus isolated-defect value.  C11, C12, C44: elastic
constants, B: bulk modulus.
Road 1: a spring crystal relaxed in real space, against the infinite crystal.
Road 2: continuum Fourier sum with Gaussian cores, against an open integral.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix

# ---------- Road 1: simple cubic spring crystal, spring = spacing = 1 ----------
HALF_BONDS = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0],
                       [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1]])
LENGTHS = np.linalg.norm(HALF_BONDS, axis=1)
UNITS = HALF_BONDS / LENGTHS[:, None]
FORCE = 0.5                      # outward force on six neighbours: P = 2*FORCE = 1
toy_c11 = np.sum(LENGTHS**2 * UNITS[:, 0]**4)
toy_c12 = np.sum(LENGTHS**2 * UNITS[:, 0]**2 * UNITS[:, 1]**2)
toy_c44 = toy_c12                # central forces
toy_bulk = (toy_c11 + 2 * toy_c12) / 3
assert abs(toy_c11 - toy_c12 - 2 * toy_c44) < 1e-12   # elastically isotropic


def stiffness(n):
    """Stiffness for all displacements plus one scaled isotropic cell strain."""
    natoms = n**3
    index = np.arange(natoms).reshape(n, n, n)
    rows, cols, vals = [], [], []
    for b, (bond, length, unit) in enumerate(zip(HALF_BONDS, LENGTHS, UNITS)):
        partner = np.roll(index, tuple(-bond), axis=(0, 1, 2)).ravel()
        row = b * natoms + np.arange(natoms)
        for c in range(3):
            if unit[c] != 0:
                rows += [row, row]
                cols += [3 * partner + c, 3 * index.ravel() + c]
                vals += [np.full(natoms, unit[c]), np.full(natoms, -unit[c])]
        rows.append(row)
        cols.append(np.full(natoms, 3 * natoms))
        vals.append(np.full(natoms, length / np.sqrt(natoms)))
    elong = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(9 * natoms, 3 * natoms + 1)).tocsr()
    return (elong.T @ elong).tocsr()


def defect_load(n, centres, signs):
    load = np.zeros(3 * n**3 + 1)
    for centre, sign in zip(centres, signs):
        for axis in range(3):
            for side in (1, -1):
                site = np.array(centre)
                site[axis] += side
                i, j, k = site % n
                load[3 * ((i * n + j) * n + k) + axis] += sign * side * FORCE
                load[-1] += sign * side * FORCE * site[axis] / np.sqrt(n**3)
    return load


def relax(matrix, load):
    """Conjugate gradients; returns relaxed coordinates and energy."""
    x = np.zeros_like(load)
    r = load.copy()
    p = r.copy()
    rr = r @ r
    stop = 1e-20 * rr
    for _ in range(3000):
        ap = matrix @ p
        step = rr / (p @ ap)
        x += step * p
        r -= step * ap
        new = r @ r
        if new < stop:
            break
        p = r + (new / rr) * p
        rr = new
    assert new < stop
    return x, -0.5 * load @ x


# isolated defects: Gauss quadrature over one octant of the Brillouin zone
nodes, weights = np.polynomial.legendre.leggauss(48)
nodes = 0.5 * np.pi * (nodes + 1)
weights = 0.5 * weights
kgrid = np.stack(np.meshgrid(nodes, nodes, nodes, indexing="ij"), -1).reshape(-1, 3)
kweight = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
dynamical = np.zeros((len(kgrid), 3, 3))
for bond, unit in zip(HALF_BONDS, UNITS):
    dynamical += (2 * (1 - np.cos(kgrid @ bond)))[:, None, None] * np.outer(unit, unit)
source = 2 * FORCE * np.sin(kgrid)
response = np.sum(source * np.linalg.solve(dynamical, source[..., None])[..., 0], axis=1)
isolated_self = -0.5 * np.sum(kweight * response)


def isolated_pair_interaction(distance):
    return -np.sum(kweight * response * np.cos(kgrid[:, 0] * distance))


def toy_errors(n, distance):
    """Errors divided by Q: single and binding, fixed and stress-free cells."""
    full = stiffness(n)
    fixed = full[:-1, :-1]
    one = defect_load(n, [(0, 0, 0)], [1])
    like = defect_load(n, [(0, 0, 0), (distance, 0, 0)], [1, 1])
    unlike = defect_load(n, [(0, 0, 0), (distance, 0, 0)], [1, -1])
    q_fixed = 1 / (2 * toy_c11 * n**3)
    q_free = (1 / toy_c11 - 1 / toy_bulk) / (2 * n**3)
    direct = isolated_pair_interaction(distance)
    x, e_one = relax(fixed, one[:-1])
    strain_slope = np.sqrt(n**3) * ((full[-1, :-1] @ x)[0] - one[-1])
    assert abs(strain_slope + 3.0) < 1e-6     # trace of V*stress equals -3P
    e_like = relax(fixed, like[:-1])[1]
    e_unlike = relax(fixed, unlike[:-1])[1]
    f_one = relax(full, one)[1]
    f_like = relax(full, like)[1]
    return np.array([(e_one - isolated_self) / q_fixed,
                     (2 * e_one - e_like + direct) / q_fixed,
                     (2 * e_one - e_unlike - direct) / q_fixed,
                     (f_one - isolated_self) / q_free,
                     (2 * f_one - f_like + direct) / q_free])


expected = np.array([1.0, -2.0, 2.0, 1.0, -2.0])
small, large = toy_errors(12, 3), toy_errors(24, 3)
extrapolated = (4 * large - small) / 3        # removes the relative 1/L^2 term
assert np.all(np.abs(large / expected - 1) < 0.05)
assert np.all(np.abs(extrapolated / expected - 1) < 0.03)
coarse = toy_errors(5, 1)                     # size of lattice discreteness

print("SPRING CRYSTAL, errors in units of the predicted single error Q")
names = ["single, fixed cell", "binding like, fixed cell",
         "binding opposite, fixed cell", "single, stress-free cell",
         "binding like, stress-free cell"]
for name, s, l, e in zip(names, small, large, extrapolated):
    print(f"{name}: 12^3 {s:.4f}, 24^3 {l:.4f}, extrapolated {e:.4f}")

# ---------- Worked example: rough aluminium-like metal, nm and eV ----------
gpa = 1e9 * 1e-27 / const.e                   # eV/nm^3 per GPa
lattice = 0.405                               # nm
cubic_gpa = np.array([110.0, 60.0, 30.0])     # C11, C12, C44
relaxation_atoms = 2.0                        # relaxation volume / atomic volume
bulk = (cubic_gpa[0] + 2 * cubic_gpa[1]) / 3
shear = (cubic_gpa[0] - cubic_gpa[1] + 3 * cubic_gpa[2]) / 5
iso_gpa = np.array([bulk + 4 * shear / 3, bulk - 2 * shear / 3, shear])
atomic_volume = lattice**3 / 4
dipole = bulk * gpa * relaxation_atoms * atomic_volume
c11 = iso_gpa[0] * gpa


def single_error(volume, stress_free=False):
    compliance = 1 / c11 - (1 / (bulk * gpa) if stress_free else 0.0)
    return dipole**2 * compliance / (2 * volume)


# ---------- Road 2: continuum Fourier sum with Gaussian cores ----------
edge = 3 * lattice
volume = edge**3
core = 0.06                                   # nm
m = np.arange(-20, 21)
kvec = np.stack(np.meshgrid(m, m, m, indexing="ij"), -1).reshape(-1, 3)
kvec = kvec[np.any(kvec != 0, axis=1)] * 2 * np.pi / edge
knorm = np.linalg.norm(kvec, axis=1)
cosines, cos_weights = np.polynomial.legendre.leggauss(96)
angles = 2 * np.pi * np.arange(192) / 192
sines = np.sqrt(1 - cosines**2)
sphere = np.stack([np.outer(sines, np.cos(angles)), np.outer(sines, np.sin(angles)),
                   np.outer(cosines, np.ones(192))], -1).reshape(-1, 3)
sphere_weights = np.repeat(cos_weights * 2 * np.pi / 192, 192)


def coupling(n, moduli, dip_a, dip_b):
    """(P_A n) . inverse Christoffel matrix . (P_B n) for cubic moduli in GPa."""
    a, b, c = moduli * gpa
    christoffel = (b + c) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        christoffel[:, i, i] = c + (a - c) * n[:, i]**2
    solved = np.linalg.solve(christoffel, (n @ dip_b)[..., None])[..., 0]
    return np.sum((n @ dip_a) * solved, axis=1)


def cell_interaction(moduli, dip_a, dip_b, shift):
    h = coupling(kvec / knorm[:, None], moduli, dip_a, dip_b)
    return -np.sum(h * np.exp(-(knorm * core)**2) * np.cos(kvec @ shift)) / volume


def open_interaction(moduli, dip_a, dip_b, shift):
    h = coupling(sphere, moduli, dip_a, dip_b)
    x = sphere @ shift
    radial = (np.sqrt(np.pi) / (4 * core**3) * (1 - x**2 / (2 * core**2))
              * np.exp(-x**2 / (4 * core**2)))
    return -np.sum(sphere_weights * h * radial) / (8 * np.pi**3)


def image_interaction(moduli, dip_a, dip_b, shift):
    return (cell_interaction(moduli, dip_a, dip_b, shift)
            - open_interaction(moduli, dip_a, dip_b, shift))


round_dipole = dipole * np.eye(3)
origin = np.zeros(3)
near = np.array([0.5, 0.5, 0.0]) * lattice
far = np.array([0.5, 0.5, 0.5]) * edge
q108 = single_error(volume)
for shift in (origin, near):
    value = image_interaction(iso_gpa, round_dipole, round_dipole, shift)
    assert abs(value / (2 * q108) - 1) < 1e-5
far_iso = cell_interaction(iso_gpa, round_dipole, round_dipole, far)
assert abs(far_iso / (2 * q108) - 1) < 1e-5   # distant pair has the same term
traceless = dipole * np.diag([-1.0, -1.0, 2.0])
assert abs(image_interaction(iso_gpa, round_dipole, traceless, origin)) < 1e-6 * q108

# neglected effects, all for the 108-atom fixed cell
aniso_single = 0.5 * image_interaction(cubic_gpa, round_dipole, round_dipole, origin)
aniso_near = image_interaction(cubic_gpa, round_dipole, round_dipole, near)
far_reference = cell_interaction(cubic_gpa, round_dipole, round_dipole, far) - aniso_near
tetragonality = 0.05
dumbbell = dipole * np.diag([1 - tetragonality, 1 - tetragonality, 1 + 2 * tetragonality])
tetra_near = image_interaction(cubic_gpa, dumbbell, dumbbell, near)
deficit = 0.10
nonadditive = (2 - 4 * (1 - deficit)**2) * q108
polarizability = 50.0                         # eV, acts on the trace of the strain
image_strain = -dipole / (c11 * volume)
polar_shift = 3 * polarizability * image_strain**2

print("EXAMPLE, rough aluminium-like inputs")
print(f"lattice parameter {lattice:.3f} nm, atomic volume {atomic_volume:.5f} nm^3")
print("cubic C11, C12, C44: %.0f, %.0f, %.0f GPa" % tuple(cubic_gpa))
print(f"bulk modulus {bulk:.2f} GPa, Voigt shear modulus {shear:.2f} GPa")
print(f"isotropic C11 {iso_gpa[0]:.2f} GPa = {c11:.2f} eV/nm^3")
print(f"bulk modulus {bulk * gpa:.2f} eV/nm^3")
print(f"relaxation volume per defect {relaxation_atoms * atomic_volume:.5f} nm^3")
print(f"elastic dipole P {dipole:.3f} eV")
print(f"108-atom cell: edge {edge:.3f} nm, volume {volume:.4f} nm^3")
print(f"fixed-cell stress, one defect {-dipole / volume / gpa:.3f} GPa")
print("errors in eV: single fixed, binding fixed, single free, binding free")
for cells in (3, 4, 5, 6):
    vol = (cells * lattice)**3
    qf, q0 = single_error(vol), single_error(vol, True)
    print(f"{4 * cells**3} atoms: {qf:.4f}, {-2 * qf:.4f}, {q0:.4f}, {-2 * q0:.4f}")
target = 0.01
for label, free in (("fixed", False), ("stress-free", True)):
    cells = 3
    while 2 * abs(single_error((cells * lattice)**3, free)) > target:
        cells += 1
    print(f"binding error below {target} eV, {label} cell: {4 * cells**3} atoms")
thermal = const.k * 300 / const.e
print(f"kT at 300 K {thermal:.5f} eV")
print(f"Boltzmann factor of 108-atom fixed binding error {np.exp(2 * q108 / thermal):.0f}")
print("NEGLECTED EFFECTS, 108-atom fixed cell")
print(f"near separation {np.linalg.norm(near):.4f} nm, far {np.linalg.norm(far):.4f} nm")
print(f"cubic anisotropy: single error {aniso_single:.4f} eV")
print(f"cubic anisotropy: binding error, near pair {-aniso_near:.4f} eV")
print(f"same, far pair in same cell as reference {far_reference:.4f} eV")
print(f"anisotropy and {100 * tetragonality:.0f} % tetragonality: {-tetra_near:.4f} eV")
print(f"pair dipole {100 * deficit:.0f} % below additive: {nonadditive:.4f} eV")
print(f"image strain (trace) at one defect {image_strain:.5f}")
print(f"polarizability {polarizability:.0f} eV shifts binding by {polar_shift:+.4f} eV")
print(f"125-atom spring crystal, adjacent pair: single/Q {coarse[0]:.3f}")
print(f"125-atom spring crystal, adjacent pair: binding/Q {coarse[1]:.3f}")
print("all assertions hold")
```

Output:

```
SPRING CRYSTAL, errors in units of the predicted single error Q
single, fixed cell: 12^3 1.0425, 24^3 1.0098, extrapolated 0.9989
binding like, fixed cell: 12^3 -2.1047, 24^3 -2.0201, extrapolated -1.9919
binding opposite, fixed cell: 12^3 2.1047, 24^3 2.0201, extrapolated 1.9919
single, stress-free cell: 12^3 0.9469, 24^3 0.9877, extrapolated 1.0013
binding like, stress-free cell: 12^3 -1.8691, 24^3 -1.9749, extrapolated -2.0102
EXAMPLE, rough aluminium-like inputs
lattice parameter 0.405 nm, atomic volume 0.01661 nm^3
cubic C11, C12, C44: 110, 60, 30 GPa
bulk modulus 76.67 GPa, Voigt shear modulus 28.00 GPa
isotropic C11 114.00 GPa = 711.53 eV/nm^3
bulk modulus 478.52 eV/nm^3
relaxation volume per defect 0.03322 nm^3
elastic dipole P 15.894 eV
108-atom cell: edge 1.215 nm, volume 1.7936 nm^3
fixed-cell stress, one defect -1.420 GPa
errors in eV: single fixed, binding fixed, single free, binding free
108 atoms: 0.0990, -0.1979, -0.0482, 0.0964
256 atoms: 0.0418, -0.0835, -0.0203, 0.0407
500 atoms: 0.0214, -0.0428, -0.0104, 0.0208
864 atoms: 0.0124, -0.0247, -0.0060, 0.0120
binding error below 0.01 eV, fixed cell: 2916 atoms
binding error below 0.01 eV, stress-free cell: 1372 atoms
kT at 300 K 0.02585 eV
Boltzmann factor of 108-atom fixed binding error 2115
NEGLECTED EFFECTS, 108-atom fixed cell
near separation 0.2864 nm, far 1.0522 nm
cubic anisotropy: single error 0.0913 eV
cubic anisotropy: binding error, near pair -0.1843 eV
same, far pair in same cell as reference 0.0458 eV
anisotropy and 5 % tetragonality: -0.1886 eV
pair dipole 10 % below additive: -0.1227 eV
image strain (trace) at one defect -0.01245
polarizability 50 eV shifts binding by +0.0233 eV
125-atom spring crystal, adjacent pair: single/Q 1.383
125-atom spring crystal, adjacent pair: binding/Q -2.704
all assertions hold
```
